# Threshold shift from one electron trapped in a small high-k transistor

## Problem

An n-channel silicon transistor has a gate area of 20 nm × 20 nm. Its gate insulator is 2.0 nm of a high-k oxide with relative permittivity 19.5, next to the metal, on 0.6 nm of SiO₂ with permittivity 3.9, next to the silicon. One electron becomes trapped at the boundary between SiO₂ and channel and stays there. The threshold is the gate voltage at which the channel holds a fixed, small density of mobile electrons.

(a) Spread the electron's charge uniformly over the gate area. By how much does the threshold shift?

(b) At fixed gate voltage, how far does the surface potential of the silicon move? Reconcile this with (a).

(c) The electron is really a point charge. What does the uniform-sheet result then mean?

The algebra uses atomic units: the elementary charge is 1 and Gauss's law reads $\nabla\cdot\mathbf D=4\pi\rho$, with $\mathbf D=\kappa\mathbf E$. Numbers are in nm and mV. The metal is an ideal conductor and the temperature is 300 K.

## Hints

1. Replace the two layers by one SiO₂ layer that has the same voltage drop for the same displacement $D$.
2. If the channel density is the same before and after trapping, what else in the silicon is the same?
3. For (b), let the charge in the depleted silicon respond to a small change of surface potential.
4. For (c), average Poisson's equation over the gate area.

## Solution

### (a) The uniform sheet

Let $z$ point from the gate into the silicon. Without charge inside the insulator, $D$ is the same in both layers. The field in layer $i$ is $D/\kappa_i$, so the voltage drop is

$$
D\sum_i\frac{t_i}{\kappa_i}\equiv D\,\frac{t}{\kappa},\qquad \kappa=3.9 .
$$

This defines the equivalent oxide thickness $t$. The high-k layer contributes $2.0\times3.9/19.5=0.40$ nm, so $t=0.40+0.60=1.00$ nm.

Let $\psi_s$ be the surface potential relative to the neutral silicon, and measure the gate voltage $V_G$ from flat band, the voltage at which the trap-free silicon has no band bending. Then

$$
V_G=\psi_s+\frac{t}{\kappa}D_{\rm ox}.
$$

The trapped electron is a sheet of charge $-1/A$ per area. Gauss's law across the interface gives

$$
D_{\rm si}-D_{\rm ox}=-\frac{4\pi}{A}
\quad\Longrightarrow\quad
D_{\rm ox}=D_{\rm si}+\frac{4\pi}{A}.
$$

Inside the silicon nothing has been added. For given doping and temperature, $\psi_s$ determines both the mobile density and $D_{\rm si}$, and the mobile density rises with $\psi_s$. Restoring the density therefore restores $\psi_s$ and $D_{\rm si}$. Only the extra term in $D_{\rm ox}$ remains when the gate voltages before and after trapping are subtracted:

$$
\boxed{\Delta V=\frac{4\pi t}{\kappa A}}
$$

The sign is positive: the gate must carry one extra positive charge on which the electron's field lines end. The depletion charge and the thickness of the mobile layer cancel, because both belong to the unchanged silicon.

With $t=18.897$ bohr and $A=1.4284\times10^5$ bohr²,

$$
\Delta V=\frac{4\pi\times18.897}{3.9\times1.4284\times10^5}
=4.263\times10^{-4}\ \text{hartree}/e=11.60\ \text{mV}.
$$

In engineering terms this is $e/C$, with an oxide capacitance $C=13.81$ aF for the whole device. The shift is proportional to $t$ and inversely proportional to $A$.

The cancellation was tested with a nonlinear one-dimensional Poisson–Boltzmann calculation that contains the two real layers and silicon doped with $3\times10^{18}$ acceptors per cm³. The threshold density was $10^9$ cm⁻². The gate voltage needed to restore it rose by 11.599 mV.

### (b) The same electron at fixed gate voltage

Now $\psi_s$ is free to move, and we need the response of the silicon. In weak inversion the mobile electrons contribute little charge. With acceptor density $N$ and holes in Boltzmann equilibrium,

$$
\kappa_s\psi''=4\pi N\left(1-e^{-\psi/kT}\right).
$$

Multiply by $\psi'$ and integrate from the neutral bulk, where $\psi=\psi'=0$, to the surface:

$$
\tfrac12\kappa_s\psi'^2=4\pi N\left[\psi_s+kT\left(e^{-\psi_s/kT}-1\right)\right]\approx4\pi N(\psi_s-kT).
$$

The exponential is negligible for $\psi_s\gg kT$; here the values are 893.5 mV and 25.85 meV. With $D_{\rm si}=-\kappa_s\psi'$,

$$
D_{\rm si}^2=8\pi\kappa_sN(\psi_s-kT).
$$

Define the depletion depth by $D_{\rm si}=4\pi NW$. Differentiating the square gives $2D_{\rm si}\,dD_{\rm si}=8\pi\kappa_sN\,d\psi_s$, hence

$$
\frac{dD_{\rm si}}{d\psi_s}=\frac{4\pi\kappa_sN}{D_{\rm si}}=\frac{\kappa_s}{W}.
$$

For small changes the silicon acts as a dielectric of thickness $W$ with a grounded far side. Here $W=19.34$ nm and $\kappa_s=11.7$.

At fixed $V_G$, the relation in (a) gives $\delta D_{\rm ox}=-(\kappa/t)\,\delta\psi_s$. Insert both responses into $\delta D_{\rm si}-\delta D_{\rm ox}=-4\pi/A$:

$$
\delta\psi_s=-\frac{4\pi/A}{\kappa/t+\kappa_s/W}.
$$

The surface potential falls by 10.04 mV, less than the threshold shift, because part of the electron's field now ends in the silicon.

To undo this fall we need the gate gain $g=d\psi_s/dV_G$. Without a change of trapped charge, $\delta D_{\rm ox}=\delta D_{\rm si}$, so $(\kappa/t)(1-g)=(\kappa_s/W)g$ and

$$
g=\frac{\kappa/t}{\kappa/t+\kappa_s/W}
=\frac{3.9}{3.9+0.605}=0.866 .
$$

The ratio $|\delta\psi_s|/g$ is $4\pi t/(\kappa A)$: the silicon term cancels. In numbers, $10.04/0.8657=11.60$ mV. The nonlinear calculation gives 10.03 mV for the fall and 0.8644 for the gain.

### (c) The point electron

Let $\phi(x,y,z)$ be the change of potential caused by a point electron at $\mathbf r_0$, with the gate held fixed and the silicon responding as in (b). Then

$$
\nabla\cdot(\kappa\nabla\phi)=4\pi\,\delta^3(\mathbf r-\mathbf r_0),
$$

where the right side is positive because the charge is negative. Suppose no field lines leave through the side walls, so the normal derivative of $\phi$ vanishes there. Integrate over $x$ and $y$ and divide by $A$. The lateral derivatives integrate to wall terms, which are zero, leaving

$$
\frac{d}{dz}\left(\kappa\frac{d\bar\phi}{dz}\right)=\frac{4\pi}{A}\,\delta(z-z_0).
$$

This is the equation of the uniform sheet, with the same boundary values. In this linear model the area-averaged potential therefore equals the sheet potential, wherever the electron sits laterally. The average is negative, and the sheet threshold shift is its magnitude divided by the gate gain at the same depth.

The average hides a large variation. Take the current to flow 1.0 nm below the interface. Both the average potential and the gate gain there are smaller than at the surface by the factor $1-1/19.34$, so their ratio is unchanged. For an electron near the centre, the average barrier in this plane is 9.52 meV and the gain is 0.8209, which again gives 11.60 mV. But the barrier is 136 meV beneath the electron and 2.9 meV at a corner. A three-dimensional finite-difference solution for an off-centre electron also gave an average of 11.599 mV after division by the gain.

## Variation 1: a trap deeper in the stack

*The electron sits between the high-k layer and the SiO₂. What is the sheet shift?*

With the silicon restored, $D$ in the SiO₂ is also unchanged. The extra $4\pi/A$ appears only between gate and trap, so

$$
\Delta V=\frac{4\pi}{A}\,\frac{t_{\rm high}}{\kappa_{\rm high}}
=\frac{0.40}{1.00}\times11.60\ \text{mV}=4.64\ \text{mV}.
$$

The nonlinear calculation gives the same value. As the trap approaches the metal, the shift tends to zero.

## Variation 2: threshold defined by current

*The threshold is now the gate voltage that restores the source-to-drain current at small drain bias. When does the sheet value survive?*

In weak inversion, take the local sheet conductance proportional to $e^{-U/kT}$, where $U(x,y)$ is the electron's barrier. A gate change $\Delta V$ lowers the barrier uniformly by $g_c\Delta V$, with $g_c$ the gain in the channel plane, and multiplies the conductance $G$ by $e^{g_c\Delta V/kT}$. Restoring the original $G_0$ requires

$$
\Delta V=\frac{kT}{g_c}\ln\frac{G_0}{G}.
$$

For drain bias $V_D$ and local conductance $s$, equating dissipated power gives $GV_D^2=\int s|\nabla v|^2\,dx\,dy$. This integral is stationary against changes of the driving potential $v$ with fixed contacts, since $\nabla\cdot(s\nabla v)=0$. To first order, only the change of $s$ counts. In the unperturbed channel $|\nabla v|$ is uniform, so $G/G_0\approx1-\langle U\rangle/kT$ and $\Delta V\approx\langle U\rangle/g_c$, the sheet value. As a test, the barrier was reduced to one thousandth and the resulting shift multiplied by one thousand: 11.60 mV.

The real barrier peaks at about five times $kT$, so first order is not enough. Two limits show what can happen:

- If $U$ varied only along the current, resistances would add: $G_0/G=\langle e^{U/kT}\rangle\ge e^{\langle U\rangle/kT}$. The shift would be at least the sheet value.
- If $U$ varied only across the current, conductances would add: $G/G_0=\langle e^{-U/kT}\rangle\ge e^{-\langle U\rangle/kT}$. The shift would be at most the sheet value.

A localized barrier mixes the two. A numerical solution of the current flow gives 10.9 mV for the electron near the centre. Unlike the sheet value, this depends on the assumed depth of the current plane: it is about 10.2 mV at 0.5 nm and 11.3 mV at 1.5 nm, where the barrier peaks are about 310 and 82 meV. On a 5 × 5 grid of trap places, the shifts run from 8.7 to 11.1 mV. At 360 K, with the electrostatics held fixed, the central value moves to 11.1 mV, closer to the sheet result.

## How this compares with a real transistor

The parameters are rough typical values for a short planar transistor with a hafnium-oxide-based gate stack. The SiO₂ field at threshold is 2.7 MV/cm, below a rough breakdown field of 10 MV/cm. The capture and emission of electrons, which fill and empty real traps, are left out, as is quantum transport.

Two neglected features can each change the shift by about 3 mV or more. First, source and drain also collect field lines. Treating them as grounded faces of the silicon, with a flat barrier between them, raises the current-defined shift for the central electron from 10.9 to 13.8 mV, because the gate loses a larger fraction of its influence on the channel than the electron does. For an electron close to source or drain, the grounded face screens the electron strongly and the shift falls instead, to about 5 mV at 1 nm from the face. The flat barrier is itself an idealisation. With a gate length about equal to $W$, the junctions make the barrier peak at mid-channel, which then controls the current and sharpens this contrast. A rough linear estimate with the faces held at the built-in potential gives about 19 mV for a central electron and under 2 mV at 1 nm from a contact. Second, the depleted silicon contains only about 23 dopants, at random places, which steer the current into uneven paths. In 120 simulated devices with insulating side walls and randomly placed traps, the mean shift was 11.0 mV with a standard error of 0.6 mV, slightly below the sheet value, though this sample is too small to establish the difference. The median was 10.0 mV, and the largest shift in the sample was 30 mV; the distribution has a long tail, so larger samples contain larger values. In this random-dopant model, which has insulating side walls and no junction barrier, the sheet formula estimates the average shift to within about ten per cent, but an individual device can differ from it by more than a factor of two. The numerical output lists the values in full.

## Computed values

```
gate side length: 20.0 nm; area: 400 nm2
high-k layer: 2.0 nm, permittivity 19.5
SiO2 interlayer: 0.6 nm, permittivity 3.9
equivalent thickness of high-k layer: 0.40 nm
total equivalent thickness: 1.00 nm
thickness in atomic units: 18.897 bohr
area in atomic units: 1.4284e+05 bohr2
sheet shift in atomic units: 4.2627e-04 hartree/e
SHEET THRESHOLD SHIFT: 11.60 mV
oxide capacitance per area: 3.453 uF/cm2
oxide capacitance of the device: 13.81 aF
trapped sheet density: 2.50e+11 cm-2
doping: 3.0e+18 cm-3; temperature: 300 K
intrinsic density used: 1.0e+10 cm-3
thermal energy kT: 25.85 meV
inversion density at threshold: 1.0e+09 cm-2
gate voltage from flat band, no trap: 1.1628 V
Poisson-Boltzmann shift, trap at channel: 11.599 mV
Poisson-Boltzmann shift, trap at high-k/SiO2: 4.640 mV
formula, trap at high-k/SiO2: 4.640 mV
surface potential at threshold: 0.8935 V
depletion depth: 19.34 nm; silicon permittivity: 11.7
surface gate gain, formula: 0.8657
surface gate gain, Poisson-Boltzmann: 0.8644
surface potential drop at fixed gate, formula: 10.04 mV
same drop, Poisson-Boltzmann: 10.03 mV
SiO2 field at threshold: 2.69 MV/cm
channel plane depth: 1.0 nm; gate gain there: 0.8209
3D average potential / gain: 11.599 mV
3D against mode sum, interface charge: 1.28 % max
3D against mode sum, buried charge: 1.37 % max
barrier peak in channel plane: 135.9 meV
barrier average in channel plane: 9.52 meV
barrier at device corner: 2.87 meV
duality product of network (ideal 1): 0.9990
current shift, weak-potential limit: 11.60 mV
current shift, point electron at centre: 10.92 mV
same at 360 K, same electrostatics: 11.09 mV
range over 25 trap places: 8.74 to 11.07 mV
grounded source/drain, weak limit: 15.18 mV
grounded source/drain, full current shift: 13.82 mV
mean number of dopants under gate: 23.2
random-dopant devices sampled: 120
their mean trap shift: 11.00 mV, standard error 0.56 mV
their median trap shift: 10.00 mV
their largest trap shift: 30.38 mV
share above sheet value: 42 %
```
